# Strain Sharing in a Released Symmetric Si/SiGe/Si Membrane

A thin silicon layer lies on an oxide. A SiGe film and then a second Si layer are grown on it, every atomic plane continuing the one below. The relaxed SiGe lattice is larger than that of Si, so the film is compressed while the substrate holds it. When the oxide is etched away, the three layers float free: the SiGe expands and pulls the Si with it. How far does it get before the stretched Si stops it?

## Setting and assumptions

The two Si layers are equally thick, with total thickness $t_s$. The SiGe core has thickness $t_c$, and $h=t_s+t_c$. The relaxed lattice parameters are $a_s$ for Si and $a_c$ for the core. The misfit is
$$f=\frac{a_c-a_s}{a_s}. \tag{1}$$
Strain is positive in tension. The elastic strains $\varepsilon_s$ and $\varepsilon_c$ are in-plane strains, each measured from the material's own relaxed lattice. The axes $x,y,z$ are the cube axes, with $z$ normal to the membrane.

The assumptions are:

1. The layers are uniform and the interfaces coherent: there are no dislocations and no slip.
2. Elasticity is linear, and $|f|\ll1$. Terms of order $f^2$ are dropped, including the difference between strained and unstrained thicknesses.
3. The membrane is fully released, with no anchored perimeter, no external load and no surface stress.
4. Its lateral size is much larger than $h$, and the strains are those of the interior, where they do not depend on $x$ or $y$.

**Theorem.** Let $M=C_{11}+C_{12}-2C_{12}^2/C_{11}$ for each material, and let $G_s=M_st_s$ and $G_c=M_ct_c$. Then the membrane is flat, and to first order in $f$
$$\varepsilon_s=\frac{G_c}{G_s+G_c}\,f,\qquad \varepsilon_c=-\frac{G_s}{G_s+G_c}\,f. \tag{2}$$

## Three lemmas

**Lemma 1 (coherence).** If both materials have the in-plane lattice parameter $a_p$, then $\varepsilon_s-\varepsilon_c=f$ to first order.

*Proof.* By definition $1+\varepsilon_s=a_p/a_s$ and $1+\varepsilon_c=a_p/a_c$. Since $a_c=(1+f)a_s$,
$$1+\varepsilon_c=\frac{1+\varepsilon_s}{1+f}\quad\Rightarrow\quad \varepsilon_c=\frac{\varepsilon_s-f}{1+f}.$$
The numerator is already of first order, so the denominator may be replaced by 1. ∎

A dislocation at an interface would let the two lattices differ there, and the lemma would fail. This is where the absence of dislocations enters.

**Lemma 2 (biaxial modulus).** In the interior, each layer has equal in-plane stresses $\sigma_{xx}=\sigma_{yy}=M\varepsilon$.

*Proof.* The interior fields depend on $z$ alone, so equilibrium along $z$ reads $d\sigma_{zz}/dz=0$. The outer faces are free, hence $\sigma_{zz}=0$ at every depth. The same argument gives $\sigma_{xz}=\sigma_{yz}=0$.

A rotation by $90^\circ$ about $z$ leaves the stiffness, the misfit and the interior force conditions unchanged. The linear problem has one solution for the strains, because its energy is positive definite, so that solution is unchanged too. Therefore $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$ and $\varepsilon_{xy}=0$. Hooke's law for a cubic crystal gives
$$0=\sigma_{zz}=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon \quad\Rightarrow\quad \varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon, \tag{3}$$
$$\sigma_{xx}=C_{11}\varepsilon+C_{12}(\varepsilon+\varepsilon_{zz})=\Big(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\Big)\varepsilon=M\varepsilon.\ ∎$$

The last term lowers the modulus because a stretched layer is free to become thinner.

**Lemma 3 (no bending).** The symmetric membrane is flat.

*Proof.* Let $e(z)$ be the in-plane strain measured from the Si lattice throughout the stack. Compatibility of strains requires
$$\partial_z^2\varepsilon_{xx}+\partial_x^2\varepsilon_{zz}=2\,\partial_x\partial_z\varepsilon_{xz}.$$
With no dependence on $x$, this leaves $e''(z)=0$, so $e(z)=\varepsilon_0+\kappa z$, where $z$ is measured from mid-thickness and $\kappa$ is the curvature. Let $e^*(z)$ be $f$ in the core and zero in Si. By Lemmas 1 and 2 the stress is
$$\sigma(z)=M(z)\,[\varepsilon_0+\kappa z-e^*(z)].$$

Cut the membrane in thought. The part on one side touches nothing else, so the cut can carry neither a net force nor a net moment. The ends of the cut lie in edge zones, but their share of its length vanishes as the membrane becomes wide. Per unit width, therefore, $\int\sigma\,dz=0$ and $\int\sigma z\,dz=0$. With $A_n=\int Mz^n\,dz$ and $F_n=\int Me^*z^n\,dz$,
$$A_0\varepsilon_0+A_1\kappa=F_0,\qquad A_1\varepsilon_0+A_2\kappa=F_1. \tag{4}$$
Multiply the second equation by $A_0$, the first by $A_1$, and subtract:
$$\kappa=\frac{A_0F_1-A_1F_0}{A_0A_2-A_1^2}. \tag{5}$$
The denominator is positive by the Cauchy–Schwarz inequality. In the symmetric stack $M$ and $e^*$ are even in $z$, so $A_1=F_1=0$ and $\kappa=0$. ∎

## Proof of the theorem

Because the membrane is flat, the strain is uniform within each material. The zero net force per width becomes
$$G_s\varepsilon_s+G_c\varepsilon_c=0. \tag{6}$$
Insert $\varepsilon_c=\varepsilon_s-f$ from Lemma 1:
$$G_s\varepsilon_s+G_c\varepsilon_s-G_cf=0\quad\Rightarrow\quad\varepsilon_s=\frac{G_c}{G_s+G_c}f.$$
Then
$$\varepsilon_c=\varepsilon_s-f=\frac{G_c-(G_s+G_c)}{G_s+G_c}f=-\frac{G_s}{G_s+G_c}f.\ ∎$$

**Remark 1 (meaning and limits).** The layers act like two springs of different natural length joined at both ends. The forces are equal and opposite, so the strains are in inverse proportion to the stiffnesses: $|\varepsilon_s|/|\varepsilon_c|=G_c/G_s$. For a very thin core, $\varepsilon_s\to0$ and $\varepsilon_c\to-f$: the core stays as compressed as it was on the substrate. For a very thick core, $\varepsilon_s\to f$ and $\varepsilon_c\to0$: the Si takes up the whole misfit. If $M_s=M_c$, the modulus cancels and $\varepsilon_s=f\,t_c/h$, so thickness alone decides.

**Remark 2 (energy).** Since $\sigma_{zz}=0$, the energy density is $\tfrac12(\sigma_{xx}\varepsilon_{xx}+\sigma_{yy}\varepsilon_{yy})=M\varepsilon^2$. The energy per area is
$$U=G_s\varepsilon_s^2+G_c(\varepsilon_s-f)^2,\qquad \frac{dU}{d\varepsilon_s}=2\,[G_s\varepsilon_s+G_c(\varepsilon_s-f)].$$
Setting the derivative to zero repeats the force balance, and $d^2U/d\varepsilon_s^2=2(G_s+G_c)>0$ shows that the point is a minimum. Before release $\varepsilon_s=0$ and $U_0=G_cf^2$. Afterwards
$$U=\frac{G_sG_c^2+G_cG_s^2}{(G_s+G_c)^2}f^2=\frac{G_sG_c}{G_s+G_c}f^2,\qquad \frac{U}{U_0}=\frac{G_s}{G_s+G_c}.$$

The law was tested against a numerical minimum of the full cubic elastic energy, in which the normal strain, shears and curvature were all free. With 20 nm Si layers, cores of 5, 20, 80 and 300 nm, and core stiffnesses multiplied by 0.2, 1 and 3, the strains along $x$ agreed with (2) to within $10^{-11}$.

## A worked membrane

Take 20 nm Si / 80 nm Si$_{0.8}$Ge$_{0.2}$ / 20 nm Si, with rough material constants. The lattice parameter of the alloy lies slightly below the straight line between Si and Ge. With a bowing parameter of 0.0027 nm,
$$a_c=0.5431+0.20\,(0.5658-0.5431)-0.0027\times0.20\times0.80=0.5472\ \text{nm},$$
and $f=0.756\,\%$. For Si, $C_{11}=166$ GPa and $C_{12}=64$ GPa. Linear interpolation towards Ge gives 158.6 and 60.8 GPa for the core. Hence
$$M_s=166+64-\frac{2\times64^2}{166}=180.7\ \text{GPa},\qquad M_c=172.8\ \text{GPa}.$$

Since 1 GPa nm = 1 N/m, the stiffnesses are $G_s=7226$ N/m for the 40 nm of Si and $G_c=13823$ N/m for the core. The Si takes the share $13823/(7226+13823)=0.657$ of the misfit:
$$\varepsilon_s=0.657\times0.756\,\%=+0.497\,\%,\qquad \varepsilon_c=0.497\,\%-0.756\,\%=-0.260\,\%,$$
where the last digit follows from the unrounded values. The common lattice parameter is 0.5458 nm. By (3), the Si also shrinks along its normal by 0.383 %.

The stresses are $+0.90$ GPa in Si and $-0.45$ GPa in SiGe. The Si has twice the stress and half the thickness, so the forces cancel: $+35.9$ and $-35.9$ N/m. Before release the substrate had to balance 104.6 N/m. Of the elastic energy, 34.3 % remains. Thickness alone would give $\varepsilon_s=0.504\,\%$, close to the full result because the two moduli are similar.

With composition and Si layers held fixed, cores of 20, 40 and 80 nm give Si strains of 0.245, 0.370 and 0.497 %. Each doubling adds a similar amount here, but the strain cannot exceed $f$.

## Where the law stops holding

**Edges.** In the interior the interfaces carry no shear, by Lemma 2. The force that stretches the Si must therefore be passed to it near the edges. A finite-element calculation for a long free strip of this stack, 1200 nm wide and cut along a cube axis, gives 0.497 % at its centre, both across and along the strip. The Si strain across the strip, averaged over the Si thickness, departs from the law by more than 5 % within about 80 nm of each edge.

In the last 5 nm this strain is about $-0.1\,\%$: there the Si is contracted across the strip, though still stretched along it. The value converges slowly with the mesh: elements of 5, 2.5 and 1.25 nm give $-0.074$, $-0.091$ and $-0.097\,\%$, and the numerical output lists the first of these. The sign can be understood from a simple estimate. At the edge $\sigma_{xx}=0$, while the strip still imposes $\varepsilon_{yy}=0.497\,\%$. If $\sigma_{zz}$ is also neglected, then $\varepsilon_{xx}=\varepsilon_{zz}$ and
$$(C_{11}+C_{12})\,\varepsilon_{xx}+C_{12}\varepsilon_{yy}=0\quad\Rightarrow\quad\varepsilon_{xx}=-\frac{64}{230}\times0.497\,\%=-0.138\,\%.$$
Stretching along the strip makes the Si contract across it. The estimate gives the sign, not the averaged value, mainly because $\sigma_{xx}$ vanishes only at the edge itself: its mean in the Si over the last 5 nm is about $+0.05$ GPa, which makes the contraction smaller. The contraction also depends on the direction of the cut: for a strip along $\langle110\rangle$ the mean strain across it in the last 5 nm is close to zero.

**Unequal Si layers.** Let the upper Si layer be thicker by $\delta$. The centre of the core then lies $\delta/2$ below mid-thickness. With equal moduli $M$, $A_1=0$, $A_2=Mh^3/12$ and $F_1=-Mft_c\delta/2$, so (5) gives
$$\kappa=\frac{F_1}{A_2}=-\frac{6ft_c\delta}{h^3}.$$
The strain is larger on the side of the thinner Si layer. For $\delta=1$ nm and $h=121$ nm, the calculation with the actual moduli gives a bending radius $R=489$ µm. The strain differs between the two faces by 0.025 %, which is 5 % of the Si strain.

This result is for small deflections. Bending a sheet of lateral size $L$ equally in two directions also requires in-plane strain of order $L^2/R^2$. Compared with the bending strain $h/R$, this sets a length scale $\sqrt{hR}$, here about 8 µm, but the numerical factor in the in-plane strain is small. For a disc of diameter $L$ with uniform curvature and cubic stiffness, minimizing the sum of bending and stretching energy lowers the curvature by about 0.4 % at $L=8$ µm, 4 % at 15 µm and 15 % at 23 µm. If the curvature is allowed to vary over the disc, its mean falls by a similar amount, but its value at the centre falls about twice as much; between 30 and 40 µm the disc begins to bend more in one direction than in the other. For sheets several times larger than $\sqrt{hR}$ the curvature formula is no longer a safe guide.

**Surface stress.** A stress $\tau$ on each face adds $2\tau$ to the force balance (6) and shifts $\varepsilon_s$ by $-2\tau/(G_s+G_c)$. For a rough $\tau=1$ N/m, this lowers the Si strain by 1.9 % of its value. At fixed thickness ratio the relative shift grows as $1/h$, so it matters more in thinner membranes.

**Nonlinearity and temperature.** A finite-strain energy with rough third-order constants $C_{111}=-800$, $C_{112}=-450$ and $C_{123}=-60$ GPa in both materials raises $\varepsilon_s$ by 0.77 % of its value if 80 nm is the thickness of the relaxed core, and by 0.58 % if it is the thickness as grown on the substrate. In the first case the change at $f/2$ and $f/4$ is 0.39 % and 0.19 %. The relative error thus falls in proportion to $f$, as expected of a first-order law. With rough thermal expansion coefficients of $2.6\times10^{-6}$ and $5.9\times10^{-6}$ K$^{-1}$ for Si and Ge, interpolated linearly, heating by 100 K increases the misfit by $0.20\times3.3\times10^{-6}\times100=6.6\times10^{-5}$. This is 0.9 % of $f$, and $\varepsilon_s$ rises by the same fraction.

**Dislocations.** A rough equilibrium limit for the core thickness follows by comparing two energies per length of a $60^\circ$ dislocation with Burgers vector $b=a_s/\sqrt2$. The misfit stress does work $M_cf\,t\,b/2$ as the dislocation spreads under a film of thickness $t$. The cost is taken from the usual isotropic line-energy estimate, adopted here without derivation:
$$\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)}\Big[\ln\frac tb+1\Big],\qquad \mu=\frac{M_c(1-\nu)}{2(1+\nu)},\qquad \nu=\frac{C_{12}}{C_{11}+C_{12}}.$$
Equating the two gives
$$t=\frac{b\,(1-\nu/4)}{4\pi(1+\nu)f}\Big[\ln\frac tb+1\Big],$$
whose solution with $t>b$ is about 13 nm, with the Si cap ignored. Under a cap, a dislocation that relaxes the core leaves a line at each interface; doubling the line energy for this raises the estimate to about 32 nm. The 80 nm core is above both values, so in this estimate its coherent state on the substrate is metastable: it requires that dislocations have not had the chance to form or spread. If dislocations at both interfaces take up a fraction $r$ of the misfit, Lemma 1 becomes $\varepsilon_s-\varepsilon_c=(1-r)f$, and both strains in (2) are multiplied by $1-r$.

## Comparison with real membranes

Silicon nanomembranes are made in this way from silicon-on-insulator wafers, by etching away the buried oxide. In the example, a small error in the composition matters more than the elastic nonlinearity computed above: an error of 0.01 in the Ge fraction changes the misfit, and with it the Si strain, by 5 %, and leaving out the bowing raises the strain by 10.5 %. The law also needs full release. If the whole perimeter stays clamped and the membrane stays flat, its mean in-plane expansion is zero, and the Si gains none of the 0.497 % on average. Such a membrane is still under the full compression of 104.6 N/m, however. A one-term energy estimate for a clamped square sheet of this stack gives buckling above a side length of about 3 µm, so larger clamped membranes should not be expected to stay flat. To choose a Si strain by layer thickness, one can use (2) for a coherent, symmetric and unanchored membrane, at distances from the edge greater than about its own thickness. In finite-element strips with 20 nm Si layers, cores of 5, 20, 80 and 300 nm, and edges along $\langle100\rangle$ or $\langle110\rangle$, the Si strain across the strip at that distance was within 6 % of the law at every depth, and within 3 % for the 80 nm core. The main values of the worked example are collected in the numerical output below.

## Computed values

```
Ge fraction x: 0.20
Each Si layer: 20 nm; SiGe core: 80 nm
Lattice parameters Si, Ge: 0.5431, 0.5658 nm
Bowing parameter: 0.0027 nm
Lattice parameter SiGe: 0.5472 nm
C11, C12, C44 of Si: 166, 64, 80 GPa
C11, C12, C44 of Ge: 129, 48, 67 GPa
C11, C12, C44 of SiGe: 158.6, 60.8, 77.4 GPa
Misfit f: 0.756 %
Biaxial modulus Si, SiGe: 180.7, 172.8 GPa
Stiffness M t of Si total, SiGe: 7226, 13823 N/m
Force held by substrate before release: 104.6 N/m
Share of misfit taken by Si: 0.6567
In-plane strain Si: +0.497 %
In-plane strain SiGe: -0.260 %
Normal strain Si: -0.383 %
Stress Si, SiGe: +0.897, -0.449 GPa
Force Si total, SiGe: +35.89, -35.89 N/m
Common lattice parameter: 0.5458 nm
Elastic energy left after release: 34.3 %
Si strain from thickness alone: +0.504 %
Core 20 nm: Si +0.245 %, SiGe -0.512 %
Core 40 nm: Si +0.370 %, SiGe -0.387 %
Core 80 nm: Si +0.497 %, SiGe -0.260 %
Relative changes of the Si strain:
  bowing left out: +10.5 %
  x larger by 0.01 (misfit only): +5.1 %
  elastic nonlinearity: +0.77 %
  same at f/2, f/4: +0.386, +0.193 %
  100 K warmer: +0.87 %
  surface stress 1 N/m per face: -1.91 %
One Si layer 1 nm thicker:
  bending radius: 489 um
  strain difference between faces: 0.0247 %
  that difference / Si strain: 5.0 %
  size scale sqrt(h R): 7.7 um
Strip of width 1200 nm, finite elements:
  Si strain across strip, centre: +0.497 %
  strain along strip: +0.497 %
  mean Si strain in last 5 nm at edge: -0.074 %
  edge zone with error above 5 %: 82 nm
Equilibrium critical thickness, estimate: 13 nm
```
